# Why smeared 2kF screening gives a linear-in-T charged-impurity resistivity: a numerical check

```python
"""
RESULT UNDER TEST
A degenerate parabolic 2D gas scatters elastically from screened charges.
With t = T/T_F its resistivity obeys
    rho(T)/rho(0) = 1 + C1*t + C32*t**1.5 + O(t**2),
    C1 = 2*r*w,   C32 = (12/pi)*r**2*w*I.
r  = x/(1+x), x = (electron interaction at 2kF) * (density of states)
w  = W(2kF)/R0, W = squared screened impurity potential
R0 = (1/pi) * integral over 0..pi of (1-cos(theta))*W
I  = thermal average of the squared loss of polarizability, scaled by t
Reduced units: energies in E_F, wave numbers in k_F.
'loss' is 1 - polarizability/(density of states).
A model is (s, F, A): screening wave number over k_F, electron form
factor F(q), impurity form factor A(q).
Static Hartree screening and the Born approximation are assumed.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit
from scipy.interpolate import CubicSpline

pi = np.pi


def unit_nodes(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


X_ANGLE, W_ANGLE = unit_nodes(300)
X_POL, W_POL = unit_nodes(600)
X_EN, W_EN = unit_nodes(80)


def chemical_potential(t):
    return 1 + t * np.log1p(-np.exp(-1 / t))


def thermal_loss(t):
    """Loss of polarizability as a function of (q/2kF)**2."""
    mu = chemical_potential(t)
    grid = np.linspace(max(0.0, 1 - 40 * t), 1 + 40 * t, 1601)
    arg = (grid[:, None] * (1 - X_POL**2) - mu) / t
    spline = CubicSpline(grid, expit(arg) @ W_POL)
    return lambda E: np.where(E < grid[0], 0.0,
                              spline(np.maximum(E, grid[0])))


def sharp_loss(E):
    return np.sqrt(np.maximum(0.0, 1 - 1 / np.maximum(E, 1e-12)))


def no_loss(E):
    return np.zeros_like(E)


def squared_potential(q, loss, model):
    s, F, A = model
    return (A(q) / (q + s * F(q) * (1 - loss)))**2


def transport_rate(energy, loss, model):
    """(1/pi) * angular integral of (1-cos)*W; split where q = 2kF."""
    e = np.atleast_1d(energy)[:, None]
    edge = 2 * np.arcsin(1 / np.sqrt(np.maximum(e, 1.0)))
    theta = np.concatenate([edge * X_ANGLE,
                            edge + (pi - edge) * X_ANGLE**2], axis=1)
    weight = np.concatenate([edge * W_ANGLE,
                             (pi - edge) * 2 * X_ANGLE * W_ANGLE], axis=1)
    half = np.sin(theta / 2)
    W = squared_potential(2 * np.sqrt(e) * half, loss(e * half**2), model)
    return np.sum(weight * (1 - np.cos(theta)) * W, axis=1) / pi


def resistivity_rise(t, loss, model, spread=True):
    """rho(T)/rho(0)-1; spread=False keeps all carriers at E_F."""
    cold = transport_rate(1.0, no_loss, model)[0]
    if not spread:
        return transport_rate(1.0, loss, model)[0] / cold - 1
    mu = chemical_potential(t)
    low = min(36.0, mu / t)
    y = np.concatenate([-low * X_EN, 36 * X_EN])
    wy = np.concatenate([low * W_EN, 36 * W_EN])
    e = mu + t * y
    kernel = expit(y) * expit(-y)
    mean_tau = np.sum(wy * kernel * e / transport_rate(e, loss, model))
    return 1 / (mean_tau * cold) - 1


def scaled_square_average():
    """The number I: average over carriers of squared scaled loss."""
    y = np.concatenate([-36 * X_EN, 36 * X_EN])
    wy = np.concatenate([36 * W_EN, 36 * W_EN])
    x, w = unit_nodes(120)
    p, wp = 9 * x, 9 * w
    scaled = expit(y[:, None, None] - p[None, :, None]**2
                   - p[None, None, :]**2) @ wp
    return np.sum(wy * expit(y) * expit(-y) * (scaled**2 @ wp))


I_SQUARE = scaled_square_average()


def derived_coefficients(model):
    s, F, A = model
    two = np.array(2.0)
    r = s * F(two) / (2 + s * F(two))
    w = (squared_potential(two, 0.0, model)
         / transport_rate(1.0, no_loss, model)[0])
    return 2 * r * w, 12 / pi * r**2 * w * I_SQUARE, r, w


FIT_T = np.array([0.001, 0.002, 0.004, 0.008, 0.016])


def extrapolate(rises):
    """Intercept and first coefficient of rise/t in powers of sqrt(t)."""
    matrix = np.vander(np.sqrt(FIT_T), len(FIT_T), increasing=True)
    return np.linalg.solve(matrix, np.array(rises) / FIT_T)[:2]


# ---- example parameters (round values) and form factors ----
mass, g, kappa, width, distance = 0.14, 2, 5.0, 2.5, 0.5
n_cm2, ni_cm2 = 1e12, 5e10
n, ni = n_cm2 * 1e-14, ni_cm2 * 1e-14
h2m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e18       # eV nm^2
e2 = sc.e / (4 * pi * sc.epsilon_0) * 1e9              # eV nm
hbar_eVs = sc.hbar / sc.e
kB = sc.k / sc.e
kF = np.sqrt(4 * pi * n / g)
EF = h2m * kF**2 / 2
TF = EF / kB


def slab_F(u):
    c = 4 * pi**2
    return (3 * u + 2 * c / u + 2 * c**2 * np.expm1(-u)
            / (u**2 * (u**2 + c))) / (u**2 + c)


def slab_A(u):
    c = 4 * pi**2
    return -np.expm1(-u) * c / (u * (u**2 + c))


def channel(dielectric, local_field=False):
    s = g * e2 / (dielectric * h2m) / kF

    def F(q):
        cut = q / (g * np.sqrt(q**2 + 1)) if local_field else 0.0
        return slab_F(q * kF * width) * (1 - cut)

    def A(q):
        return slab_A(q * kF * width) * np.exp(-q * kF * distance)
    return s, F, A


model = channel(kappa)
C1, C32, r, w = derived_coefficients(model)

# ---- form factors against direct quadrature of the envelope ----
z = (np.arange(800) + 0.5) / 800
density = 2 * np.sin(pi * z)**2 / 800
u_test = 2 * kF * width
F_direct = density @ np.exp(-u_test * abs(z[:, None] - z)) @ density
assert abs(F_direct - slab_F(u_test)) < 1e-4
assert abs(density @ np.exp(-u_test * z) - slab_A(u_test)) < 1e-4


# ---- polarizability against the two-dimensional momentum integral ----
def direct_loss(q, t):
    step = 0.01
    k = (np.arange(720) + 0.5) * step - 3.6
    kx, ky = k[:, None], k[None, :]
    mu = chemical_potential(t)
    f_minus = expit((mu - (kx - q / 2)**2 - ky**2) / t)
    f_plus = expit((mu - (kx + q / 2)**2 - ky**2) / t)
    return 1 - np.sum((f_minus - f_plus) / (2 * kx * q)) * step**2 / pi


for q in (1.6, 2.0, 2.4):
    quick = float(thermal_loss(0.1)(np.array(q**2 / 4)))
    assert abs(direct_loss(q, 0.1) - quick) < 1e-5
loss_ratio = direct_loss(2.0, 0.08) / direct_loss(2.0, 0.02)
assert abs(loss_ratio - 2) < 2e-3      # square-root law at q = 2kF

# ---- absolute rate against a broadened golden-rule sum ----
R0 = transport_rate(1.0, no_loss, model)[0]
coulomb = 2 * pi * e2 / (kappa * kF)                   # eV nm^2
rate0 = ni / h2m * coulomb**2 * R0 / hbar_eVs          # 1/s
k = np.linspace(-1.3, 1.3, 601)
kx, ky = k[:, None], k[None, :]
kabs = np.maximum(np.hypot(kx, ky), 1e-9)
q = np.maximum(np.hypot(kx - 1, ky), 1e-6)
sigma = 0.02
delta = (np.exp(-(kabs**2 - 1)**2 / (2 * sigma**2))
         / (sigma * np.sqrt(2 * pi)))
total = np.sum(squared_potential(q, 0.0, model)
               * (1 - kx / kabs) * delta) * (k[1] - k[0])**2
rate_sum = (2 * pi / hbar_eVs * ni * coulomb**2
            * kF**2 / (4 * pi**2) / EF * total)
assert abs(rate_sum / rate0 - 1) < 0.01  # finite broadening of delta

# ---- the two thermal averages, by explicit sums ----
y = np.linspace(-36, 36, 1441)
ky_weight = expit(y) * expit(-y) * (y[1] - y[0])
mean_one = ky_weight @ np.maximum(y, 0)
mean_both = ky_weight @ np.maximum(y[:, None] - y, 0) @ ky_weight
assert abs(mean_one - np.log(2)) < 1e-3
assert abs(mean_both - 1) < 1e-3

# ---- low-temperature law against full thermal resistivities ----
full = extrapolate([resistivity_rise(t, thermal_loss(t), model)
                    for t in FIT_T])
assert abs(full[0] / C1 - 1) < 3e-3
assert abs(full[1] / C32 - 1) < 0.03   # second term of an extrapolation
only_screen = extrapolate([resistivity_rise(t, thermal_loss(t), model,
                                            spread=False)
                           for t in FIT_T])[0]
only_spread = extrapolate([resistivity_rise(t, sharp_loss, model)
                           for t in FIT_T])[0]
assert abs(only_screen / C1 - np.log(2)) < 0.01
assert abs(only_spread / C1 - np.log(2)) < 0.01

strong = (1e4, np.ones_like, np.ones_like)
strong_slope = extrapolate([resistivity_rise(t, thermal_loss(t), strong)
                            for t in FIT_T])[0]
assert abs(strong_slope - 2) < 0.01

# ---- control: constant polarizability leaves no linear term ----
control = [resistivity_rise(t, no_loss, model) for t in (0.008, 0.016)]
control_power = np.log2(control[1] / control[0])
assert abs(control_power - 2) < 0.1

# ---- sizes of neglected effects ----
T_use = 15.0
mobility = sc.e / (mass * sc.m_e * rate0) * 1e4
rho0 = 1 / (n * 1e18 * sc.e * mobility * 1e-4)
C1_local = derived_coefficients(channel(kappa, True))[0]
C1_kappa7 = derived_coefficients(channel(7.0))[0]
exchange = -2 * w / g
deformation_eV, sound, bulk_density = 5.0, 4000.0, 5500.0
phonon_rate = (mass * sc.m_e * (deformation_eV * sc.e)**2 * sc.k * T_use
               / (sc.hbar**3 * bulk_density * width * 1e-9 * sound**2))
T_BG = 2 * sc.hbar * sound * kF * 1e9 / sc.k
theta = pi * X_ANGLE
U_mean = coulomb * np.sum(W_ANGLE * np.sqrt(
    squared_potential(2 * np.sin(theta / 2), 0.0, model)))
born_phase = U_mean / (2 * h2m)
subband = 3 * h2m * pi**2 / (2 * width**2)
gap_eV = 1.5

print(f"mass {mass} m0; degeneracy {g}; dielectric constant {kappa}")
print(f"channel width {width} nm; impurity distance {distance} nm")
print(f"carrier density {n_cm2:.1e} cm^-2; impurities {ni_cm2:.1e} cm^-2")
print(f"Fermi wave number {kF:.4f} nm^-1; 2kF {2*kF:.4f} nm^-1")
print(f"Fermi energy {EF*1e3:.2f} meV; Fermi temperature {TF:.1f} K")
print(f"screening wave number {model[0]*kF:.4f} nm^-1")
print(f"electron form factor at 2kF {slab_F(u_test):.4f}")
print(f"x at 2kF {r/(1-r):.4f}; r {r:.4f}")
print(f"backscattering weight w {w:.4f}")
print(f"zero-temperature rate {rate0:.3e} s^-1")
print(f"zero-temperature mobility {mobility:.0f} cm2/Vs")
print(f"zero-temperature sheet resistivity {rho0:.1f} ohm")
print(f"C1 derived {C1:.4f}; from full resistivities {full[0]:.4f}")
print(f"I {I_SQUARE:.4f}; (12/pi)*I {12/pi*I_SQUARE:.4f}")
print(f"C32 derived {C32:.4f}; from full resistivities {full[1]:.4f}")
print(f"linear slope {C1*rho0/TF:.4f} ohm/K")
print(f"thermal average, one distribution {mean_one:.4f}; both "
      f"{mean_both:.4f}")
print(f"slope/C1, only screening smeared {only_screen/C1:.4f}")
print(f"slope/C1, only carriers spread {only_spread/C1:.4f}")
print(f"slope, strong screening of point charges {strong_slope:.4f}")
print(f"constant polarizability: power of T {control_power:.3f}, "
      f"rise at t=0.016 {control[1]*100:.4f} %")
print(f"loss at 2kF, ratio for fourfold T {loss_ratio:.4f}")
loss_use = float(thermal_loss(T_use / TF)(np.array(1.0)))
print(f"loss of polarizability at 2kF, {T_use:.0f} K: {loss_use:.4f}")
print("T (K), T/T_F, rise (%): full, linear, linear + 3/2 term")
for T in (10.0, 15.0, 20.0, 30.0):
    t = T / TF
    rise = resistivity_rise(t, thermal_loss(t), model)
    print(f"  {T:.0f}  {t:.4f}  {100*rise:.2f}  {100*C1*t:.2f}  "
          f"{100*(C1*t + C32*t**1.5):.2f}")
print(f"transport rate as a temperature, hbar/(kB tau) {hbar_eVs*rate0/kB:.2f} K")
print(f"C1 with Hubbard local field {C1_local:.4f}")
print(f"C1 with dielectric constant 7 {C1_kappa7:.4f}")
print(f"exchange estimate, added to C1 {exchange:.4f}; "
      f"sum {C1+exchange:.4f}")
print(f"phonon inputs (rough): {deformation_eV} eV, {sound:.0f} m/s, "
      f"{bulk_density:.0f} kg/m3")
print(f"deformation-potential phonon/impurity rate at {T_use:.0f} K, equipartition "
      f"{100*phonon_rate/rate0:.2f} %")
print(f"Bloch-Gruneisen temperature {T_BG:.1f} K")
print(f"Born s-wave phase magnitude {born_phase:.3f} rad")
print(f"hard-wall subband spacing, same mass {subband:.2f} eV")
print(f"Fermi energy / rough gap of {gap_eV} eV: {EF/gap_eV:.4f}")
print("all tests passed")
```

Running it gives:

```
mass 0.14 m0; degeneracy 2; dielectric constant 5.0
channel width 2.5 nm; impurity distance 0.5 nm
carrier density 1.0e+12 cm^-2; impurities 5.0e+10 cm^-2
Fermi wave number 0.2507 nm^-1; 2kF 0.5013 nm^-1
Fermi energy 17.10 meV; Fermi temperature 198.4 K
screening wave number 1.0582 nm^-1
electron form factor at 2kF 0.7849
x at 2kF 1.6569; r 0.6236
backscattering weight w 0.6664
zero-temperature rate 7.037e+11 s^-1
zero-temperature mobility 17853 cm2/Vs
zero-temperature sheet resistivity 349.6 ohm
C1 derived 0.8311; from full resistivities 0.8312
I 0.6927; (12/pi)*I 2.6460
C32 derived 0.6857; from full resistivities 0.6848
linear slope 1.4644 ohm/K
thermal average, one distribution 0.6931; both 1.0000
slope/C1, only screening smeared 0.6931
slope/C1, only carriers spread 0.6932
slope, strong screening of point charges 1.9996
constant polarizability: power of T 1.999, rise at t=0.016 -0.0769 %
loss at 2kF, ratio for fourfold T 2.0000
loss of polarizability at 2kF, 15 K: 0.1474
T (K), T/T_F, rise (%): full, linear, linear + 3/2 term
  10  0.0504  4.47  4.19  4.96
  15  0.0756  6.55  6.28  7.71
  20  0.1008  8.46  8.38  10.57
  30  0.1512  11.67  12.57  16.60
transport rate as a temperature, hbar/(kB tau) 5.38 K
C1 with Hubbard local field 0.6369
C1 with dielectric constant 7 0.6830
exchange estimate, added to C1 -0.6664; sum 0.1648
phonon inputs (rough): 5.0 eV, 4000 m/s, 5500 kg/m3
deformation-potential phonon/impurity rate at 15 K, equipartition 9.34 %
Bloch-Gruneisen temperature 15.3 K
Born s-wave phase magnitude 0.834 rad
hard-wall subband spacing, same mass 1.29 eV
Fermi energy / rough gap of 1.5 eV: 0.0114
all tests passed
```
